\section*{False discovery rate of the step-up screen}

\subsection*{The screen and its claim}

A gate-leakage excursion is traced through 300 process histories, each a distinct route through furnace tubes and wet benches. History $i$ has its own group of $n$ wafers, and no wafer belongs to two groups. In the model used here, the logarithm of the leakage current of each wafer, divided by a fixed reference current, is an independent Gaussian variable with known standard deviation $\sigma$. A sound history has the known mean $\mu_0$; a faulty one has a larger mean. With the group average $\bar x_i$, the one-sided test uses
\begin{equation}
z_i=\frac{\sqrt n\,(\bar x_i-\mu_0)}{\sigma},\qquad
p_i=1-\Phi(z_i),
\label{eq:p}
\end{equation}
where $\Phi$ is the standard normal distribution function. For a sound history $z_i$ is standard normal, so $p_i$ is uniform on $[0,1]$. Disjoint groups of independent wafers make the $p_i$ independent.

Let $m$ be the number of tests, $H_0$ the fixed set of true nulls (sound histories), $m_0$ its size, and $0<q<1$ the chosen level. Sort the p-values as $p_{(1)}\le\dots\le p_{(m)}$ and set
\begin{equation}
t_k=\frac{kq}{m},\qquad k=1,\dots,m .
\end{equation}
The step-up screen finds the largest $k$ with $p_{(k)}\le t_k$ and rejects the $k$ smallest p-values. If no $k$ qualifies, it rejects nothing. Let $R$ be the number of rejections and $V$ the number of rejected true nulls. The false discovery rate is the mean false proportion,
\begin{equation}
\mathrm{FDR}=E\left[\frac{V}{\max(R,1)}\right],
\end{equation}
and the claim is
\begin{equation}
\mathrm{FDR}=\frac{q\,m_0}{m}.
\label{eq:claim}
\end{equation}

\subsection*{Warm-up: turn sorting into counting}

Let $N_k$ be the number of p-values not exceeding $t_k$.

\textbf{Predict.} How can $p_{(k)}\le t_k$ be written with $N_k$ alone?

\textbf{Answer.} The $k$th smallest value is at most $t_k$ precisely when at least $k$ values are, so the condition is $N_k\ge k$. Hence $R$ is the largest $k$ with $N_k\ge k$, or zero if there is none.

When $R\ge1$, we also have $N_R=R$. For $R=m$ this holds because $N_m\le m$. For $R<m$, a count $N_R\ge R+1$ would give $N_{R+1}\ge R+1$, and $R$ would not be the largest qualifying index. The rejected p-values are therefore exactly those with $p_i\le t_R$, and ties cause no ambiguity.

\subsection*{Route 1: set one p-value to zero}

Write the false proportion as a sum over sound histories:
\begin{equation}
\frac{V}{\max(R,1)}=\sum_{i\in H_0}\frac{\mathbf 1\{R\ge1,\;p_i\le t_R\}}{\max(R,1)} .
\label{eq:sum}
\end{equation}
The obstacle is that $R$ depends on $p_i$, so the uniform law of $p_i$ cannot be applied at the random threshold $t_R$.

\textbf{Predict.} Which count could replace $R$ so that it no longer depends on $p_i$, yet agrees with $R$ whenever $i$ is rejected?

\textbf{Answer.} Replace $p_i$ by $0$, keep the other p-values, and run the screen again. Call the new counts $N_k^{(i)}$ and the new number of rejections $R_i$. Since $N_1^{(i)}\ge1$, we have $R_i\ge1$. Two implications link the two screens.

\emph{First, suppose $R\ge1$ and $p_i\le t_R$.} For every $k\ge R$, history $i$ is already counted in $N_k$, so $N_k^{(i)}=N_k$. Thus index $R$ still qualifies and no larger index does. It follows that $R_i=R$ and $p_i\le t_{R_i}$.

\emph{Second, suppose $p_i\le t_{R_i}$.} Then history $i$ is counted at index $R_i$ in both screens, and $N_{R_i}=N_{R_i}^{(i)}\ge R_i$. Hence $R\ge R_i$. Lowering a p-value cannot lower any count, so $R_i\ge R$ as well. Therefore $R=R_i\ge1$ and $p_i\le t_R$.

The two events coincide, and $R=R_i$ on them. Equation (\ref{eq:sum}) becomes
\begin{equation}
\frac{V}{\max(R,1)}=\sum_{i\in H_0}\frac{\mathbf 1\{p_i\le t_{R_i}\}}{R_i}.
\label{eq:loo}
\end{equation}

\textbf{Predict.} Hold all p-values except $p_i$ fixed. What is the mean of one term?

\textbf{Answer.} Now $R_i$ is fixed, while $p_i$ is still uniform. The term has conditional mean
\begin{equation}
\frac{P(p_i\le t_{R_i}\mid p_j,\;j\ne i)}{R_i}
=\frac{1}{R_i}\,\frac{R_i q}{m}=\frac qm .
\end{equation}
The random count cancels. Averaging over the other p-values leaves $q/m$, and summing over the $m_0$ sound histories gives (\ref{eq:claim}).

\subsection*{Route 2: lower the threshold and stop}

This route follows all sound histories together. Start at $t_m=q$ and lower the threshold through $t_{m-1},t_{m-2},\dots,t_1$. Let $V_k$ be the number of true nulls with $p_i\le t_k$, and define
\begin{equation}
M_k=\frac{V_k}{t_k}.
\end{equation}
Let $\mathcal F_k$ denote the following information: all p-values of faulty histories, and, for each sound history, whether $p_i\le t_j$ for every $j\ge k$. This information grows as $k$ falls.

\textbf{Predict.} At threshold $t_{k+1}$ there are $V_{k+1}$ sound histories below the line. How many are expected to remain below $t_k$?

\textbf{Answer.} Given $\mathcal F_{k+1}$, each of those p-values is uniform on $[0,t_{k+1}]$. It remains below the line with probability $t_k/t_{k+1}=k/(k+1)$. Hence
\begin{equation}
E[V_k\mid\mathcal F_{k+1}]=\frac{k}{k+1}V_{k+1},
\qquad
E[M_k\mid\mathcal F_{k+1}]=M_{k+1}.
\label{eq:mart}
\end{equation}
The ratio $M_k$ is a martingale as the threshold descends.

Now define the stopping index $K$ as the first $k$ met on the way down with $N_k\ge k$. If none is met, set $K=1$.

\textbf{Predict.} How is the false proportion related to $M_K$, including the case of no rejection?

\textbf{Answer.} If some index qualifies, then $K=R$ and $V_K=V$, so the false proportion is $V_K/K$. If none qualifies, then $N_1=0$, so $V_1=0$; the ratio $V_K/K$ is again the false proportion, namely zero. Since $t_K=Kq/m$, both cases give
\begin{equation}
\frac{V}{\max(R,1)}=\frac{V_K}{K}=\frac qm\,M_K .
\label{eq:stop}
\end{equation}

It remains to find the mean of $M_K$. Add the changes made before stopping:
\begin{equation}
M_K=M_m+\sum_{k=1}^{m-1}\mathbf 1\{K\le k\}\,(M_k-M_{k+1}).
\label{eq:tele}
\end{equation}
The event $K\le k$ means that no index $j\ge k+1$ satisfied $N_j\ge j$. This is known from $\mathcal F_{k+1}$, before the step to $t_k$ is taken. By (\ref{eq:mart}), every term of the sum has mean zero. Therefore
\begin{equation}
E[M_K]=E[M_m]=\frac{E[V_m]}{q}=\frac{m_0q}{q}=m_0 .
\end{equation}
Inserting this into (\ref{eq:stop}) gives $\mathrm{FDR}=qm_0/m$ again.

\subsection*{Apply it to the leakage screen}

Take $m=300$ histories, the level $q=0.1$, and an assumed number $m_0=270$ of sound histories. The model's false discovery rate is 0.0900. Without knowledge of $m_0$, the inequality $m_0\le m$ still gives $\mathrm{FDR}\le q$.

\textbf{Predict.} Does this value limit the false proportion in each single screen?

\textbf{Answer.} It does not, as a solvable case shows. Let the mean leakage shift of the $m_1=m-m_0$ faulty histories grow without bound, so that their p-values tend to zero, and set them equal to zero. All faulty histories are then rejected and $R=m_1+V$.

To find the law of $V$, fix $v$, put $K=m_1+v$ and $t=t_K$, and let $r=m_0-v$ be the number of accepted histories. The event $V=v$ requires $v$ sound p-values at or below $t$. The other $r$, sorted as $u_{(1)}\le\dots\le u_{(r)}$, must satisfy $u_{(j)}>t+jb$ with $b=q/m$, since otherwise a larger index would qualify.

Shift these $r$ values down by $t$ and let $G_r(s)$ be the volume of the region of ordered values with $y_j>jb$ and $y_r<s$. Moving the upper limit $s$ adds a slice in which the largest value equals $s$, so for $s\ge rb$
\begin{equation}
\frac{dG_r}{ds}=G_{r-1}(s),\qquad G_r(rb)=0,\qquad G_0=1 .
\end{equation}

\textbf{Predict.} Work out $G_1$ and $G_2$, then guess $G_r$.

\textbf{Answer.} Integration gives $G_1=s-b$ and $G_2=s(s-2b)/2$. The pattern
\begin{equation}
G_r(s)=\frac{s^{r-1}(s-rb)}{r!}
\end{equation}
vanishes at $s=rb$, and its derivative is $s^{r-2}[s-(r-1)b]/(r-1)!=G_{r-1}(s)$, which proves it by induction. The required probability is $r!\,G_r(1-t)$, because there are $r!$ orderings. Here $rb=q-t$, so $1-t-rb=1-q$, and
\begin{equation}
P(V=v)={m_0\choose v}\,t^{\,v}(1-t)^{m_0-v-1}(1-q),
\qquad t=\frac{(m_1+v)q}{m}.
\label{eq:law}
\end{equation}
For $v=m_0$ we have $t=q$, and the formula gives the correct value $q^{m_0}$.

Summing $v/(m_1+v)$ with these probabilities gives 0.0900, in agreement with (\ref{eq:claim}). The false proportion exceeds $q$ when $v>qm_1/(1-q)$, which here means $v\ge4$. This happens with probability 0.367. The false discovery rate is thus a mean over repeated screens, and a single screen can lie above it.

\textbf{Predict.} Is $E[V]/E[R]$ the same number as the false discovery rate?

\textbf{Answer.} In this case $E[V]=3.07$ and $E[V]/E[R]=0.0930$, which is larger. The function $v/(m_1+v)$ is strictly concave and $V$ varies, so Jensen's inequality places the mean of the ratio below the ratio of the means.

\subsection*{What each route assumes}

Both routes take $m$, $q$ and $H_0$ as fixed before the p-values are seen. Both use null p-values that are uniform, independent of one another, and independent of the faulty histories' p-values. Neither restricts the laws of the faulty histories' p-values or their dependence on one another.

\textbf{Route 1} uses the null law one history at a time. Its probabilistic premise is
\begin{equation}
P(p_i\le t_r\mid R_i=r)=t_r
\end{equation}
for each sound history $i$ and each $r$ that $R_i$ can take. Uniformity and independence supply this premise.

\textbf{Route 2} uses the null law collectively. It needs the conditional mean in (\ref{eq:mart}), the starting mean $E[V_m]=m_0q$, and a stopping rule that never looks below the current threshold.

\textbf{Predict.} Keep independence, but let each null p-value have a distribution function $F(x)\le x$ instead of a uniform law. What survives in each route?

\textbf{Answer.} In Route 1 each term has conditional mean $F(t_{R_i})/R_i\le q/m$, so $\mathrm{FDR}\le qm_0/m$ follows at once. In Route 2 the survival probability becomes $F(t_k)/F(t_{k+1})$ wherever $F(t_{k+1})>0$. The mean of $M_k$ then does not rise in a downward step if $F(x)/x$ is nondecreasing in $x$. With that further premise, (\ref{eq:tele}) gives $E[M_K]\le E[M_m]\le m_0$ and the same bound. Route 1 reaches the bound without the premise on $F(x)/x$.